# The Bias-Independent Distance from Depletion Edge to Deep-Trap Crossing: a program that tests the result

```python
"""
Result under test: in uniformly doped n-type material the distance between the
depletion edge W and the point x_T where a deep trap crosses the Fermi level is
    lam = sqrt(2 eps (E_F - E_T) / (q^2 N)),   independent of bias,
and, with the mobile-electron tail and W defined by capacitance (W = eps/C),
    lam = sqrt(2 eps (E_F - E_T - kT) / (q^2 N)).
N: net donor density = electron density of the neutral bulk; eps: permittivity;
E_F - E_T: bulk Fermi level minus trap level (half-occupancy level).
Solver units: length in Debye lengths L = sqrt(eps kT/(q^2 N)), band bending
u in kT (upward positive). r = trap density / N.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

q, kB, hbar, m0, eps0 = sc.e, sc.k, sc.hbar, sc.m_e, sc.epsilon_0


def solve_bands(us, uT, r=0.0, slope=0.0, h=0.02):
    """Nonlinear Poisson equation with surface band bending us.
    Doping is 1 + slope*x. Returns grid, bending and capacitance edge."""
    x = np.arange(0.0, np.sqrt(2 * us) + 15.0, h)
    dop = 1.0 + slope * x
    # starting guess: fully depleted layer
    m_0 = cumulative_trapezoid(dop * (1 + r), x, initial=0)
    m_1 = cumulative_trapezoid(x * dop * (1 + r), x, initial=0)
    k = min(int(np.searchsorted(m_1, us)), len(x) - 1)
    u = np.where(np.arange(len(x)) < k,
                 m_1[k] - m_1 - x * (m_0[k] - m_0), -np.log(dop))
    u[0], u[-1] = us, -np.log(dop[-1])

    def electrons(w):
        return np.exp(np.minimum(-w, 200.0))

    def residual(w):
        c = w[1:-1]
        rho = dop[1:-1] - electrons(c) + r * expit(c - uT)
        return (w[2:] - 2 * c + w[:-2]) / h**2 - rho

    def banded(slope_of_charge):
        ab = np.full((3, len(x) - 2), 1 / h**2)
        ab[1] = -2 / h**2 - slope_of_charge
        return ab

    for _ in range(500):
        c = u[1:-1]
        s = expit(c - uT)
        res = residual(u)
        step = solve_banded((1, 1), banded(electrons(c) + r * s * (1 - s)), -res)
        size, t = np.linalg.norm(res), 1.0
        if np.max(np.abs(step)) < 1e-6:
            u[1:-1] += step
            break
        while t > 1e-3:
            trial = u.copy()
            trial[1:-1] += t * step
            if np.linalg.norm(residual(trial)) < size:
                break
            t /= 2
        u = trial
    else:
        raise RuntimeError("Poisson solver did not converge")
    # small-signal response with frozen trap charge: v'' = exp(-u) v, v(0) = 1
    rhs = np.zeros(len(x) - 2)
    rhs[0] = -1 / h**2
    v = solve_banded((1, 1), banded(electrons(u[1:-1])), rhs)
    return x, u, h / (1 - v[0])


def crossing(x, u, level):
    """First position, seen from the contact, where the bending equals level."""
    k = int(np.argmax(u < level))
    return x[k-1] + (u[k-1] - level) / (u[k-1] - u[k]) * (x[k] - x[k-1])


# ---------------- example: rough typical values for an n-GaN drift layer ------
T, eps_r, mass = 300.0, 10.0, 0.20
N = 2e22                      # m^-3
trap_depth, barrier = 0.60, 1.00   # eV
NT = 2e20                     # m^-3
gap, donor_depth = 3.4, 0.020      # eV
sigma, v_sat, F_crit = 1e-19, 1.5e5, 3e8   # m^2, m/s, V/m


def Nc_of(temp):
    return 2 * (mass * m0 * kB * temp / (2 * np.pi * hbar**2))**1.5


def fermi_minus_trap(dens=N, temp=T):
    return trap_depth - kB * temp / q * np.log(Nc_of(temp) / dens)


def lam_of(energy, dens=N, er=eps_r):
    """Distance in m for an energy in eV."""
    return np.sqrt(2 * er * eps0 * energy / (q * dens))


kT = kB * T / q
Nc = Nc_of(T)
EcEf = kT * np.log(Nc / N)
dE = fermi_minus_trap()
uT = dE / kT
L = np.sqrt(eps_r * eps0 * kT / (q * N))
lam_simple, lam_sharp = lam_of(dE), lam_of(dE - kT)
r_example = NT / N

# ---------------- bias independence from separate numerical solutions --------
rows = []
for VR in (0.0, 10.0, 100.0):
    us = (barrier - EcEf + VR) / kT
    x, u, W = solve_bands(us, uT, r_example)
    xT = crossing(x, u, uT)
    rows.append((VR, W * L, xT * L, (W - xT) * L))
    assert abs((W - xT) * L / lam_sharp - 1) < 2e-3
    if VR == 10.0:
        width = (crossing(x, u, uT - np.log(9))
                 - crossing(x, u, uT + np.log(9))) * L
lams = np.array([row[3] for row in rows])
spread = np.ptp(lams)
assert spread < 1e-3 * lam_sharp
assert rows[2][1] > 5 * rows[0][1]          # the edge itself moves a lot
assert abs(lams.mean() / lam_simple - 1) < 1 / uT

F_T = q * N * lam_sharp / (eps_r * eps0)
width_formula = 2 * np.log(9) * kT / F_T
assert abs(width / width_formula - 1) < 0.01

# trap-free edge, shallower level, and residual bias dependence
x, u, W = solve_bands(60.0, 8.0)
assert abs(W - np.sqrt(2 * 59.0)) < 2e-3
assert abs(W - crossing(x, u, 8.0) - np.sqrt(14.0)) < 3e-3


def lam_exact(us, level):
    """Charge-defined edge minus crossing, from the first integral."""
    g = lambda w: np.sqrt(2 * (w - 1 + np.exp(-w)))
    return g(us) - quad(lambda w: 1 / g(w), level, us, epsabs=1e-13)[0]


us_test = 6.0
num_slope = (lam_exact(us_test + 0.01, 4.0) - lam_exact(us_test - 0.01, 4.0)) / 0.02
law_slope = -np.exp(-us_test) / np.sqrt(2 * (us_test - 1))
assert abs(num_slope / law_slope - 1) < 0.01

# heavy trapping: W changes with trap charge, the distance hardly does
heavy = []
for us in (50.0, 800.0):
    x, u, W = solve_bands(us, uT, 0.3)
    heavy.append((W - crossing(x, u, uT)) * L)
    assert abs(heavy[-1] / lam_sharp - 1) < 3e-3
assert W < 0.95 * np.sqrt(2 * 799.0)

# graded doping must break the bias independence
graded = []
for us in (35.0, 400.0):
    x, u, W = solve_bands(us, uT, 0.0, slope=0.02)
    graded.append((W - crossing(x, u, uT)) * L)
graded_change = graded[1] / graded[0] - 1
assert graded_change < -0.05

# ---------------- size of neglected effects ----------------------------------
def fermi_density(eta):
    f = lambda y: 2 * y * y * expit(eta - y * y)
    return 2 / np.sqrt(np.pi) * quad(f, 0, 8)[0]


eta = brentq(lambda e: fermi_density(e) - N / Nc, -12, 0)
fd_shift = kT * (eta - np.log(N / Nc))
assert abs(fd_shift) < 1e-3
K = Nc / 2 * np.exp(-donor_depth / kT)
n_free = (-K + np.sqrt(K * K + 4 * K * N)) / 2
ion_shift = kT * np.log(n_free / N)

lam_comp = lam_of(fermi_minus_trap(N - NT) - kT, N - NT)
lam_spin = lam_of(dE + kT * np.log(2) - kT)
lam_eps = lam_of(dE - kT, er=9.5)
T_hot = 400.0
lam_hot = lam_of(fermi_minus_trap(temp=T_hot) - kB * T_hot / q)

n1 = Nc * np.exp(-trap_depth / kT)
v_th = np.sqrt(3 * kB * T / (mass * m0))
emission_time = 1 / (sigma * v_th * n1)
hole_log = -(gap - 2 * trap_depth) / kT / np.log(10)
F_max = q * (N * rows[2][1] + NT * rows[2][2]) / (eps_r * eps0)
assert F_max < F_crit
J_refill = q * v_sat * n1


def leakage(F):
    """Thermionic-field current (A/m^2) over and through an image-force barrier,
    WKB transmission for a parabolic band, static permittivity in the image force;
    F in V/m, uniform over the tunnelling distance."""
    a = q / (16 * np.pi * eps_r * eps0)      # image term, eV m
    E = np.linspace(-0.5, 1.8, 4601)
    b = barrier - E
    disc = b * b - 4 * F * a
    under = (b > 0) & (disc > 0)
    root = np.sqrt(disc[under])
    mid, half = b[under] / (2 * F), root / (2 * F)
    th = (np.arange(400) + 0.5) * np.pi / 400
    pos = mid[:, None] - half[:, None] * np.cos(th)
    integral = np.sum(np.sqrt(F / pos) * (half[:, None] * np.sin(th))**2,
                      axis=1) * np.pi / 400
    action = 2 * np.sqrt(2 * mass * m0 * q) / hbar * integral
    trans = np.ones_like(E)
    trans[under] = expit(-action)
    supply = np.logaddexp(0, -E / kT)
    pref = mass * m0 * q * kB * T / (2 * np.pi**2 * hbar**3)
    return pref * np.sum(trans * supply) * (E[1] - E[0]) * q


# weak-field limit must be pure thermionic emission over the lowered barrier
F_weak = 1e5
richardson = mass * m0 * q * (kB * T)**2 / (2 * np.pi**2 * hbar**3)
top = barrier - np.sqrt(q * F_weak / (4 * np.pi * eps_r * eps0))
assert abs(leakage(F_weak) / (richardson * np.exp(-top / kT)) - 1) < 0.05
J_leak = leakage(F_max)
assert J_leak < 0.1 * J_refill

# ---------------- printed numbers --------------------------------------------
nm = 1e9
print(f"temperature: {T:.0f} K, kT = {kT:.5f} eV")
print(f"relative permittivity: {eps_r:.1f}, electron mass: {mass:.2f} m_e")
print(f"net donor density N: {N*1e-6:.2e} cm^-3")
print(f"trap density: {NT*1e-6:.2e} cm^-3")
print(f"trap depth E_C-E_T: {trap_depth:.3f} eV, barrier: {barrier:.3f} eV")
print(f"conduction-band density of states: {Nc*1e-6:.3e} cm^-3")
print(f"bulk E_C-E_F: {EcEf:.4f} eV")
print(f"bulk E_F-E_T: {dE:.4f} eV = {uT:.2f} kT")
print(f"zero-bias band bending: {barrier-EcEf:.4f} eV")
print(f"Debye length: {L*nm:.2f} nm")
print(f"lambda, depletion approximation: {lam_simple*nm:.2f} nm")
print(f"lambda, with kT correction: {lam_sharp*nm:.2f} nm")
print(f"relative kT correction: {100*(lam_sharp/lam_simple-1):.2f} %")
for VR, W_m, x_m, l_m in rows:
    print(f"numerical, reverse bias {VR:.0f} V: W = {W_m*nm:.2f} nm, "
          f"x_T = {x_m*nm:.2f} nm, lambda = {l_m*nm:.2f} nm")
print(f"spread of numerical lambda over bias: {spread*nm:.4f} nm")
print(f"field at crossing: {F_T*1e-8:.4f} MV/cm")
print(f"90-10 % filling width: numerical {width*nm:.2f} nm, "
      f"formula {width_formula*nm:.2f} nm")
print(f"trap density 0.3 N, bending 50 and 800 kT: lambda = "
      f"{heavy[0]*nm:.2f} and {heavy[1]*nm:.2f} nm")
print(f"graded doping (+2 % of surface value per Debye length), bending "
      f"35 and 400 kT: lambda = {graded[0]*nm:.2f} and {graded[1]*nm:.2f} nm")
print(f"change of lambda with bias in graded doping: {100*graded_change:.1f} %")
print(f"Fermi-Dirac shift of bulk E_F: {fd_shift*1e3:.3f} meV")
print(f"incomplete ionization (donor depth {donor_depth*1e3:.0f} meV): free "
      f"fraction {n_free/N:.3f}, E_F shift {ion_shift*1e3:.2f} meV")
print(f"lambda if traps are acceptors and N is donor density: {lam_comp*nm:.2f} nm")
print(f"lambda if level is lowered by kT ln 2: {lam_spin*nm:.2f} nm")
print(f"lambda for relative permittivity 9.5: {lam_eps*nm:.2f} nm")
print(f"lambda at {T_hot:.0f} K (with kT correction): {lam_hot*nm:.2f} nm")
print(f"mean donor spacing N^(-1/3): {N**(-1/3)*nm:.1f} nm")
print(f"donors in a cube of side lambda: {N*lam_sharp**3:.0f}")
print(f"electron density at crossing n1: {n1*1e-6:.3e} cm^-3")
print(f"capture cross-section: {sigma*1e4:.1e} cm^2")
print(f"thermal emission time at zero field: {emission_time:.3f} s")
print(f"log10 of hole/electron emission ratio, equal prefactors, "
      f"gap {gap:.1f} eV: {hole_log:.1f}")
print(f"peak field at 100 V: {F_max*1e-8:.3f} MV/cm "
      f"(rough breakdown field {F_crit*1e-8:.1f} MV/cm)")
print(f"thermionic-field leakage at 100 V: {J_leak*1e-4:.2e} A/cm^2")
print(f"drift velocity used for refilling: {v_sat*100:.1e} cm/s")
print(f"leakage that would half-fill the traps: {J_refill*1e-4:.2e} A/cm^2")
print(f"ratio of leakage to refilling current: {J_leak/J_refill:.2e}")
print("tests ok")
```

Running it gives:

```
temperature: 300 K, kT = 0.02585 eV
relative permittivity: 10.0, electron mass: 0.20 m_e
net donor density N: 2.00e+16 cm^-3
trap density: 2.00e+14 cm^-3
trap depth E_C-E_T: 0.600 eV, barrier: 1.000 eV
conduction-band density of states: 2.244e+18 cm^-3
bulk E_C-E_F: 0.1220 eV
bulk E_F-E_T: 0.4780 eV = 18.49 kT
zero-bias band bending: 0.8780 eV
Debye length: 26.73 nm
lambda, depletion approximation: 162.52 nm
lambda, with kT correction: 158.07 nm
relative kT correction: -2.74 %
numerical, reverse bias 0 V: W = 216.92 nm, x_T = 58.86 nm, lambda = 158.07 nm
numerical, reverse bias 10 V: W = 771.98 nm, x_T = 613.91 nm, lambda = 158.07 nm
numerical, reverse bias 100 V: W = 2350.61 nm, x_T = 2192.54 nm, lambda = 158.07 nm
spread of numerical lambda over bias: 0.0001 nm
field at crossing: 0.0572 MV/cm
90-10 % filling width: numerical 19.89 nm, formula 19.86 nm
trap density 0.3 N, bending 50 and 800 kT: lambda = 158.03 and 158.03 nm
graded doping (+2 % of surface value per Debye length), bending 35 and 400 kT: lambda = 149.62 and 132.19 nm
change of lambda with bias in graded doping: -11.7 %
Fermi-Dirac shift of bulk E_F: 0.081 meV
incomplete ionization (donor depth 20 meV): free fraction 0.964, E_F shift -0.95 meV
lambda if traps are acceptors and N is donor density: 158.82 nm
lambda if level is lowered by kT ln 2: 161.17 nm
lambda for relative permittivity 9.5: 154.07 nm
lambda at 400 K (with kT correction): 146.42 nm
mean donor spacing N^(-1/3): 36.8 nm
donors in a cube of side lambda: 79
electron density at crossing n1: 1.869e+08 cm^-3
capture cross-section: 1.0e-15 cm^2
thermal emission time at zero field: 0.205 s
log10 of hole/electron emission ratio, equal prefactors, gap 3.4 eV: -37.0
peak field at 100 V: 0.859 MV/cm (rough breakdown field 3.0 MV/cm)
thermionic-field leakage at 100 V: 1.23e-06 A/cm^2
drift velocity used for refilling: 1.5e+07 cm/s
leakage that would half-fill the traps: 4.49e-04 A/cm^2
ratio of leakage to refilling current: 2.73e-03
tests ok
```
